# A tip, its image, and the harmonics of their coupling

An oscillating metal tip scatters infrared light above a polar oxide. Two dipoles are enough to derive the tip's response, its resonance, and the signal at each harmonic of the tapping frequency. Cover the text below each **Predict** until you have written down an answer.

## 1. The model and its conventions

- The sample fills the half-space below a flat surface and has relative permittivity $\varepsilon$. Above it is vacuum.
- The tip is a sphere of radius $a$ whose lowest point is a gap $z$ above the surface. It is replaced by a vertical point dipole $p$ at its centre, at height $d=a+z$.
- All distances are small compared with the wavelength, so electrostatic boundary conditions apply. Fields vary as $e^{-i\omega t}$, and absorption means $\mathrm{Im}\,\varepsilon>0$.
- $E_0$ is the vertical field at the tip position in the absence of the tip. It is taken as independent of $z$.
- Polarizabilities are volumes: $p=\varepsilon_0\alpha E$. For the sphere,

$$\alpha=4\pi a^3\chi,\qquad \chi=\frac{\varepsilon_t-1}{\varepsilon_t+2},$$

where $\varepsilon_t$ is the tip permittivity. A perfectly conducting tip is the limit $|\varepsilon_t|\to\infty$, which gives $\chi=1$.

**Predict.** A charge $q$ sits above the sample. Which image charge represents the sample's response, and which way does the image of an upward dipole point?

For the field above the surface, the image charge is $-\beta q$ at the mirror position, with

$$\beta=\frac{\varepsilon-1}{\varepsilon+1}.$$

For the field below, a charge $(1-\beta)q$ at the original position replaces the source. The potential is then continuous, and so is the normal displacement, because $1+\beta=\varepsilon(1-\beta)$.

An upward dipole has its positive charge on top. Mirroring reverses the order of the charges, and the factor $-\beta$ reverses their signs for positive $\beta$. The image dipole is therefore $p'=\beta p$, pointing upward for $\beta>0$.

## 2. Two equations, two unknowns

On its axis, at distance $r$, a dipole $p'$ produces the field $2p'/(4\pi\varepsilon_0r^3)$. The image is at distance $r=2d$ from the tip dipole, so its field there is $p'/(16\pi\varepsilon_0d^3)$. The whole model is

$$\begin{pmatrix}1&-\dfrac{\alpha}{16\pi d^3}\\ -\beta&1\end{pmatrix}\begin{pmatrix}p\\p'\end{pmatrix}=\begin{pmatrix}\varepsilon_0\alpha E_0\\0\end{pmatrix}.$$

**Predict.** Where in this system would you look for a resonance?

Look at the determinant. Solving for the tip dipole and defining $\alpha_{\rm eff}=p/(\varepsilon_0E_0)$ gives

$$\boxed{\alpha_{\rm eff}=\frac{\alpha}{1-\dfrac{\alpha\beta}{16\pi(a+z)^3}}}$$

The denominator is the determinant. This $\alpha_{\rm eff}$ describes the tip's own dipole. The sum $p+p'$ equals $(1+\beta)p$, and the factor $1+\beta$ does not depend on $z$.

With the scaled height $u=1+z/a$ and the coupling $g=\chi\beta/4$, the result becomes

$$F(u)\equiv\frac{\alpha_{\rm eff}}{\alpha}=\frac{u^3}{u^3-g}.$$

## 3. The resonance

From here on the tip is perfectly conducting, so $g=\beta/4$.

**Predict.** Which real permittivity makes the determinant vanish at contact, $z=0$?

The condition $u^3=g$ reads

$$\beta=4\left(1+\frac za\right)^3\quad\Longleftrightarrow\quad \varepsilon=-\eta,\qquad \eta=\frac{4u^3+1}{4u^3-1}.$$

At contact $\beta=4$ and $\varepsilon=-5/3$. As the gap grows, $\eta$ falls from $5/3$ towards 1, so the resonant permittivity moves towards $-1$.

With absorption the determinant cannot vanish. Writing $\beta=1-2/(\varepsilon+1)$ gives

$$\mathrm{Im}\,\beta=\frac{2\,\mathrm{Im}\,\varepsilon}{|\varepsilon+1|^2}>0,$$

whereas the resonance condition requires a real $\beta$. The response stays finite.

### A model polar oxide

Take one phonon band in wavenumbers $\nu$:

$$\varepsilon(\nu)=\varepsilon_\infty\frac{\nu_L^2-\nu^2-i\Gamma\nu}{\nu_T^2-\nu^2-i\Gamma\nu}.$$

The assumed parameters are $\varepsilon_\infty=$ 2.5, $\nu_T=$ 1000 cm⁻¹, $\nu_L=$ 1200 cm⁻¹ and $\Gamma=$ 20 cm⁻¹. The tip radius is assumed to be 30 nm.

**Predict.** As the tip retracts, does the resonance move up or down in wavenumber?

Set $\Gamma=0$ to locate it. The condition $\varepsilon=-\eta$ gives

$$\nu^2=\frac{\varepsilon_\infty\nu_L^2+\eta\,\nu_T^2}{\varepsilon_\infty+\eta}.$$

This is a weighted mean of $\nu_L^2$ and $\nu_T^2$. Retraction lowers the weight $\eta$ of the smaller one, so the resonance moves up:

| gap | lossless resonance (cm⁻¹) |
|---|---|
| contact | 1124.3 |
| 5.00 nm | 1133.1 |
| $z\to\infty$ | 1146.4 |

Now restore $\Gamma$ and stay at the contact wavenumber. The permittivity has real part −1.64 and imaginary part 0.352. The coupling $g$ has real part 0.851 and imaginary part 0.333. At contact the tip dipole is enhanced by $|F(1)|=$ 2.74.

## 4. Let the tip oscillate

The gap is now $z(t)=z_0+A\cos\Omega t$, with $A<z_0$. The frequency $\Omega$ is so low that the dipoles follow the instantaneous gap. With $\phi=\Omega t$, $u_0=1+z_0/a$ and $\delta=A/a$, the amplitude of the $n$-th harmonic, in units of $\alpha$, is

$$s_n=\frac1\pi\int_0^{2\pi}F(u_0+\delta\cos\phi)\cos n\phi\,d\phi,\qquad n\ge1.$$

**Predict.** $F$ is a ratio of two cubics in $u$. What decomposition would make this integral easy?

Use partial fractions. Let $c_0,c_1,c_2$ be the three cube roots of $g$. Then

$$F(u)=1+\frac{g}{u^3-g}=1+\frac13\sum_{k=0}^{2}\frac{c_k}{u-c_k}.$$

The constant 1 contributes nothing for $n\ge1$. Each remaining term has the form $1/(w_k+\delta\cos\phi)$, with $w_k=u_0-c_k$.

To expand one such term, define

$$R_k^2=w_k^2-\delta^2,\qquad \rho_k=\frac{w_k-R_k}{\delta},$$

choosing the sign of $R_k$ so that $|\rho_k|<1$. The two choices of $\rho_k$ have product 1. One therefore lies inside the unit circle unless $w_k$ is real and between $-\delta$ and $\delta$. With absorption $g$ is not real, so no $c_k$ is real and the exception cannot occur.

Since $\delta(1+\rho_k^2)=2w_k\rho_k$, the Poisson-kernel series gives

$$\frac1{w_k+\delta\cos\phi}=\frac1{R_k}\left[1+2\sum_{n\ge1}(-\rho_k)^n\cos n\phi\right].$$

Reading off the coefficient of $\cos n\phi$ yields the closed form

$$\boxed{s_n=\frac{2(-1)^n}{3}\sum_{k=0}^{2}\frac{c_k\,\rho_k^{\,n}}{R_k}}$$

## 5. Compare with the general small-amplitude law

**Predict.** If $A$ is made ten times smaller, by what factor does the third harmonic fall once $A$ is small enough?

Consider any function $f(z)$ that is analytic around $z_0$. In its Taylor series, the first power of $\cos\phi$ that contains $\cos n\phi$ is $\cos^n\phi$, with coefficient $2^{1-n}$. Therefore

$$\boxed{s_n\simeq\frac{A^n}{2^{n-1}n!}\left.\frac{d^nf}{dz^n}\right|_{z_0}\qquad(A\to0)}$$

provided the derivative is not zero. The third harmonic falls by a factor of a thousand.

Does the three-pole formula agree? For $\delta\to0$, $R_k\to w_k$ and $\rho_k\to\delta/(2w_k)$, so

$$s_n\to\frac23\left(-\frac\delta2\right)^n\sum_k\frac{c_k}{w_k^{n+1}}.$$

Differentiating the partial fractions $n$ times gives

$$F^{(n)}(u_0)=\frac{(-1)^n n!}{3}\sum_k\frac{c_k}{w_k^{n+1}}.$$

The limit is thus $\delta^nF^{(n)}(u_0)/(2^{n-1}n!)$. Since $\delta=A/a$ and $d/du=a\,d/dz$, this is the general law with $f=F$.

The closed form also tells us what "small" means: $A\ll a|u_0-c_k|$ for each $k$. The amplitude must be small compared with the distance from the mean position to every pole of $F$.

### Numbers

Use the oxide at its contact wavenumber, with an assumed mean gap of 25 nm. Compare two assumed amplitudes, 2 nm and 20 nm. "Closed" means the three-pole formula and "leading" means the small-amplitude law.

| $n$ | closed $\lvert s_n\rvert$, 2 nm | leading, 2 nm | closed $\lvert s_n\rvert$, 20 nm | leading, 20 nm |
|---|---|---|---|---|
| 1 | 0.0218 | 0.0217 | 0.426 | 0.217 |
| 2 | 9.83 × 10⁻⁴ | 9.77 × 10⁻⁴ | 0.211 | 0.0977 |
| 3 | 3.96 × 10⁻⁵ | 3.93 × 10⁻⁵ | 0.0979 | 0.0393 |

At the small amplitude the largest relative difference between the two, over the three harmonics, is 0.72 percent. At the large amplitude the leading term is too small in every row. The power law $A^n$ belongs to the limit, while the closed form holds at both amplitudes.

## 6. What demodulation selects

**Predict.** A background added to the signal varies linearly with $z$. In which harmonics does it appear?

For $n\ge1$ it appears in the first alone. More generally, $\cos^m\phi$ contains no harmonic above $m$. A background that is a polynomial of degree $m$ in $z$ therefore drops out of every $s_n$ with $n>m$.

The near-field part survives because $F$ is not a polynomial. For weak coupling, $|g|\ll u_0^3$, we have $F-1\simeq g/u^3$. For small amplitude the general law then gives

$$s_n\simeq(-1)^n\,\frac{(n+1)(n+2)}{2^n}\,\frac{g\,\delta^n}{u_0^{\,n+3}}.$$

Each higher harmonic falls off with one more power of the height $a+z_0$.

**Predict.** Replace the oxide by a perfectly conducting sample. Will the oxide's advantage be greater in the second or in the third harmonic?

The conducting sample has $\beta=1$ and $g=1/4$. With the same tip, mean gap and amplitude of 20 nm, the ratio of oxide signal to conductor signal is 7.21 for $n=2$ and 9.64 for $n=3$. In this model the resonant oxide is the stronger scatterer in both harmonics, and its advantage is greater in the third.

## 7. Check yourself

1. **The tip has finite permittivity. What is the resonance condition?** Return to $g=\chi\beta/4$ and set $u^3=g$. The result is $\beta=4u^3/\chi$.
2. **The detector responds to $p+p'$ instead of $p$. What happens to $s_3/s_2$?** Nothing. Both harmonics acquire the same factor $1+\beta$.
3. **Why does a single image dipole give three poles?** The coupling varies as the inverse cube of the height. The determinant therefore vanishes at the three cube roots of $g$ in the complex $u$ plane.